Two-beam electron channelling and impurity sites from characteristic X-rays, part 2

Tilting a crystal slightly about a Bragg angle moves a fast electron beam's density between sets of atomic planes. X-ray counts at two tilts can then show which host site an impurity X occupies.

The planes repeat with period d along x, g = 2π/d, and t is the film thickness. Host A occupies the attractive planes gx = 0, host B the planes gx = π. In zinc blende, using the 200 reflection, A is at (0,0,0) and B at (¼,¼,¼).

The electron has wavenumber k, with component k_x across the planes. With only a direct and one diffracted beam, and no absorption, the amplitudes vary with depth as

φ0′ = iκ φg,

φg′ = i(κ φ0 + σ φg),

where κ = π/ξ, ξ is the extinction distance and σ = (k² − |k+g|²)/(2k). The deviation is s = σ/(2π), or w = sξ, positive above the Bragg angle. Two states travel unchanged, one peaked on the attractive planes and one midway between; w < 0 favours the first. The output's "Om" is Ω = κ√(1 + w²).

The thickness-averaged relative density is

ρ(x) = 1 − C cos gx − S sin gx,

with |C| = |w|/(1+w²) in the thick limit. Below, C means this positive size.

Counts N_i⁻ and N_i⁺, taken at w = −1 and +1 with equal dose, give the asymmetry

a_i = (N_i⁻ − N_i⁺)/(N_i⁻ + N_i⁺) = C h_i q_i.

Here q_i = ⟨cos gx⟩ over rest positions, and the response h_i describes blurring by thermal motion (root-mean-square displacement u_T, factor exp(−g²u_T²/2)) and by ionization at a distance.

The example has 200 keV, d = 0.29 nm, ξ = 180 nm, t = 150 nm and C = 0.4392. With thermal blurring alone and a fraction f = 0.80 of X on A sites, a_A = 0.4290, a_B = −0.4290 and a_X = 0.2574. If X occupies only host sites and all responses are equal, f follows from

(a_X − a_B)/(a_A − a_B) = f.

Q: That assumes the impurity is on one host site or the other. What if it is interstitial?

A: The measurement gives q_X, not a complete position. The formula then reports an apparent fraction (1 + q_X)/2. Impurities split equally between gx = π/2 and gx = −π/2 have q_X = 0 and appear as f = 0.5. That is the same result as an even mixture of the two substitutional sites.

There is a worse case. The tetrahedral interstitial at (½,½,½) in zinc blende has 200 phase 2π × 2 × ½ = 2π, so it lies on an A plane and appears as an A substitutional. The interstitial at (¾,¾,¾) has phase 3π and appears as a B substitutional. Another reflection, whose phases separate these positions, is needed to tell them apart.

Q: A dopant gives few X-rays. How many are enough?

A: Suppose N impurity counts are collected in total, and each falls in the "−" measurement with probability p = (1 + a_X)/2. The number N⁻ is binomial with variance Np(1−p). Since the measured asymmetry is 2N⁻/N − 1,

variance of a_X = 4p(1−p)/N = (1 − a_X²)/N.

If the host asymmetries are well known, the standard error of f is

δf = √[(1 − a_X²)/N]/(a_A − a_B).

For δf = 0.05,

N = (1 − 0.2574²)/(0.05 × 0.8580)² ≈ 508.

In 40,000 simulated experiments with 508 counts each, the scatter of f agreed with 0.05 to within 3 % of that value. These counts are free of background, and a real background raises the number.

Q: Now the doubtful assumption. Why should a row of reflections stop at g?

A: It doesn't. For the beam ng, define σ_n = (k² − |k+ng|²)/(2k) = −(2ng k_x + n²g²)/(2k). The case n = 1 gives 2g k_x = −2kσ₁ − g². Substituting this,

σ_n = nσ₁ − (n² − n) g²/(2k).

At the Bragg condition for g, σ₁ = 0, and both 2g and −g have σ = −g²/k. In terms of the electron wavelength λ_e = 2π/k the deviation is

s = −g²/(2πk) = −λ_e/d² = −0.002508/0.29² = −0.0298 nm⁻¹.

The second harmonic of the potential is strong here because both hosts contribute to it with the same sign. I take its extinction distance as 120 nm, so for the beam 2g the product sξ is −0.0298 × 120 = −3.6. That is not far enough from the Bragg condition to be ignored.

Q: What does it do to the density?

A: These are relative densities at point-like A and B atoms for the same film, without absorption. The potential has only the two harmonics just described. In a film like InP, the third and fourth would change the many-beam values by up to about 8 %.

two beams, w = −1: A 1.44, B 0.56
two beams, w = 0: A 1.00, B 1.00
two beams, w = +1: A 0.56, B 1.44
many beams, w = −1: A 2.14, B 0.68
many beams, w = 0: A 1.48, B 1.19
many beams, w = +1: A 0.89, B 1.80

At this thickness the preference still reverses, but the equal and opposite changes are gone. The reversal needs a thick enough film: at 20 nm, with the same parameters, A keeps the higher density at both tilts. At w = −1 the density on A is about 49 % above the two-beam value.

Q: At w = 0 both hosts have more than their share. Where do those electrons come from?

A: From the space between the A and B planes. The beam 2g has a negative deviation, and by the argument of Part 1 a negative deviation raises the density in the wells of its own harmonic. The wells of cos 2gx lie on both A and B. Treating 0 and 2g as an isolated pair in the thick limit gives an increase of 3.6/(1 + 3.6²) ≈ 0.26. The mean of the two computed densities is 1.33, an increase of 0.33. The pair gives the sign and the order of size, but the beams do not contribute additively. Adding −2g to the pair gives a mean of 1.37, and the full row without 2g still gives 1.23. The full number requires the coupled beams.

The beams −g and 2g are also coupled through the first harmonic, −g to the direct beam and 2g to g. Both have a negative deviation, and the wells of that harmonic lie on A alone. With the first harmonic alone the row gives A 1.17 and B 0.81 at w = 0, which is the direction seen. With both harmonics the paths interfere: leaving out −g lowers the difference between A and B only from 0.29 to 0.26, while leaving out 2g removes it.

Q: And absorption?

A: Scattering by thermal vibrations and electronic excitations removes electrons from the coherent wave, most strongly near the atoms. In the equations this replaces κ by κ + iπ/ξ_g′ and adds iπ/ξ_0′ to each diagonal term. I use round values ξ_0′ = 2000 nm and ξ_g′ = 4000 nm. At w = 0 the states are (1, ±1)/√2, so their intensities decay at the rates

2π(1/2000 ± 1/4000) nm⁻¹ = 0.0047 and 0.0016 nm⁻¹.

The state peaked on the planes decays faster. Let the removed electrons continue to ionize uniformly across x, which is a simplification. The two-beam densities at w = 0 then become 0.91 on A and 1.09 on B. At w = ±1 absorption also weakens the contrast: A has 1.31 instead of 1.44 at w = −1, and B has 1.40 instead of 1.44 at w = +1. Averaged over these two tilts, A has 0.96 and B has 1.04, so a preference for B remains that does not cancel when w is reversed. In this example the other beams add a preference for A.

Q: Then the sum N⁻ + N⁺ is no longer the same reference for both hosts. Your asymmetry formula must be wrong.

A: It acquires a bias. Let ρ_A and ρ_B now be the densities with a common response included, let Δ = ρ⁻ − ρ⁺ and let Σ = ρ⁻ + ρ⁺ for each site. For the impurity,

a_X = [fΔ_A + (1−f)Δ_B]/[fΣ_A + (1−f)Σ_B].

Since Δ_A = a_AΣ_A and Δ_B = a_BΣ_B, this is a weighted average of a_A and a_B. The formula therefore returns the weight of a_A instead of f:

f_a = fΣ_A/[fΣ_A + (1−f)Σ_B].

The many-beam densities without absorption give Σ_A = 3.03 and Σ_B = 2.48. For f = 0.80 the result is f_a = 2.42/(2.42 + 0.50) = 0.83.

Q: Can the bias be removed without calculating the densities?

A: Measure a third orientation, away from strong reflections, where the density is nearly uniform. Divide by its count:

D_i = (N_i⁻ − N_i⁺)/N_i(reference).

If the reference density is 1 at every site and the responses are equal, then D_A = Δ_A, D_B = Δ_B and D_X = fΔ_A + (1−f)Δ_B. Hence

f = (D_X − D_B)/(D_A − D_B).

This derivation uses neither two beams nor zero absorption. It needs the two host differences to be unequal, and it still assumes that the impurity occupies the host sites. In the two-beam case without absorption, N⁻ + N⁺ is twice the reference count, so D_i = 2a_i and the earlier formula returns.

Q: You keep saying "if the responses are equal". Are they?

A: No. A more energetic ionization is more localized. A rough estimate follows from the momentum given up by the fast electron. Its part along the beam is at least q_E = ε/v for an energy loss ε and electron speed v, in atomic units. In the dipole approximation, the amplitude for a total transfer Q is proportional to Q/Q². Two transfers whose transverse parts p₁ and p₂ differ by q interfere, and this gives the Fourier component q of the blurred ionization probability:

μ(q) = ∫ d²p (p₁·p₂ + q_E²)/[(p₁² + q_E²)(p₂² + q_E²)], p₁,₂ = p ± q/2.

The integral is cut off at |p| = √(2ε), beyond which the dipole approximation fails. Then h = exp(−g²u_T²/2) μ(g)/μ(0).

For ionization energies of 4 keV for A, 2 keV for B and 10 keV for X, this gives h = 0.926, 0.832 and 0.966. The third digit only serves the arithmetic, because the cutoff is rough: halving or doubling it moves the value for B by up to 0.05 and the value for A by up to 0.02. Setting ε equal to the threshold is rough as well: averaging over larger losses with a hydrogen-like fall-off raises the value for B to about 0.88 and that for A to about 0.94. The formula of the two-beam case now returns

f_a = [h_X(2f − 1) + h_B]/(h_A + h_B).

For f = 0.80 this is (0.966 × 0.60 + 0.832)/1.758 = 0.803.

Q: That is a suspiciously small error.

A: It owes much to the chosen f. For an impurity wholly on A the same expression gives 1.02, and wholly on B it gives −0.08. The error passes through zero near f = 0.77. A value slightly outside the range from 0 to 1 can therefore come from unequal responses and need not mean a failed measurement. The remedy is to use lines of similar localization, or to correct for calculated responses.

Q: Put all the defects in together.

A: The combined calculation has many beams, absorption, thermal and ionization blurring, and a beam converging with a half-angle of 0.5 mrad, which spreads w by ±0.31. The absorption distance for the second harmonic is 5000 nm. The reference orientation, at w = 20.1, is included as it is, with relative yields of 0.982 for A and 0.999 for B. It is therefore uniform to about 2 %. The relative yields in the two measurements are

w = −1: A 1.619, B 0.808, X 1.507
w = +1: A 0.799, B 1.507, X 0.978

The asymmetries are 0.339 for A, −0.302 for B and 0.213 for X. They give

f = (0.213 + 0.302)/(0.339 + 0.302) ≈ 0.80.

The referenced differences are 0.835, −0.699 and 0.538, and they give

f = (0.538 + 0.699)/(0.835 + 0.699) ≈ 0.81.

Both recover the true 0.80 to about 0.01. This one case does not rank the methods, because errors of opposite sign can cancel. Nor is the error always so small: for an impurity wholly on B, the same calculation gives −0.05 from the asymmetries and −0.09 from the referenced differences. What has clearly suffered is the contrast. The difference a_A − a_B falls from 0.858 to 0.641, and by the counting formula the counts needed for δf = 0.05 rise from 508 to about 930.

Q: How close is this to a real dopant analysis?

A: The numbers are round values for a 200 kV analytical microscope and a III–V semiconductor film whose two elements differ strongly in atomic number, as in InP. Neutral-atom scattering factors for InP give extinction distances nearer 155 and 100 nm, and with its full potential the density on A at w = −1 is about 2.6 instead of 2.14. The numbers do not suit every such compound. In GaAs the two elements scatter almost equally, so the 200 harmonic is much weaker and its extinction distance is several times longer. Of the effects calculated here, the extra beams change the densities most. They raise the density on A at w = −1 by about half, but by themselves they shift the site fraction found from the asymmetries by at most about 0.05 with the two harmonics used here, and by about 0.07 when the higher harmonics of InP are included.

Concentration is a harder limit. With eight atoms in a cubic cell of edge 0.58 nm there are about 4×10²² atoms per cm³. If the microscope needs roughly 0.1 % of the atoms to see a line above background, that means about 4×10¹⁹ cm⁻³. This is very heavy doping.

Q: And does the beam leave the dopant where it was?

A: That has to be checked in each experiment. In a head-on collision a 200 keV electron can give an atom of mass 30 u up to 17.5 eV. Displacement energies in semiconductors are roughly of the order of ten electronvolts, so damage cannot be excluded. Repeating the first tilt at the end would reveal a drift in the counts. The calculation also omits X-ray background, fluorescence excited by other X-rays, reabsorption in the film, and bending. A bend of 1.6 mrad across the analysed area changes w by 1, so the area must be much flatter than that if the two tilts are to remain distinct. The numerical output lists the remaining values for this example.

Computed values

```
Beam energy 200 keV; wavelength 2.5079 pm
Speed / light speed 0.6953; relativistic mass factor 1.3914
Period d 0.29 nm; thickness t 150 nm
Extinction distances: g 180 nm, 2g 120 nm
Potential coefficients: g 2.39 eV, 2g 3.59 eV (depths)
Bragg angle 4.324 mrad; tilt for |w|=1 1.611 mrad
Deviation s for w=1: 0.00556 1/nm
Weight of plane-peaked state: w=-1 0.8536, w=+1 0.1464
Phase 2*Om*t at |w|=1: 7.4048 rad
Contrast at |w|=1: t=150 nm 0.4392, t=20 nm 0.0774, thick limit 0.5000
Best |w|: thick limit 1.000, at t=150 nm 1.661
Sine coefficient in density at |w|=1: -0.0540
Largest profile difference, wave test (spacing of beams x50): 0.0054
Phase error from dropped second derivative: 5.3e-05 rad
Relative density at A and B planes, point atoms:
  two-beam, w=-1: A 1.4392, B 0.5608
  two-beam, w=+0: A 1.0000, B 1.0000
  two-beam, w=+1: A 0.5608, B 1.4392
  two-beam + absorption, w=-1: A 1.3145, B 0.6855
  two-beam + absorption, w=+0: A 0.9130, B 1.0870
  two-beam + absorption, w=+1: A 0.5957, B 1.4043
  many-beam, no absorption, w=-1: A 2.1375, B 0.6809
  many-beam, no absorption, w=+0: A 1.4813, B 1.1880
  many-beam, no absorption, w=+1: A 0.8877, B 1.8027
True fraction on A: 0.80
Two-beam asymmetries, thermal atoms: A 0.4290, B -0.4290, X 0.2574
Recovered fraction, two-beam: 0.8000
Apparent fraction, interstitial split over gx=+-pi/2: 0.5000
Impurity counts (both tilts) for error 0.05 in f: 508
Absorption distances: 0 2000, g 4000, 2g 5000 nm
Thermal displacement 0.010 nm; its factor 0.9768
Ionization energies: A 4, B 2, X 10 keV
Response at g (thermal x delocalized): A 0.9258, B 0.8319, X 0.9661
Convergence half-angle 0.5 mrad = 0.310 in w
Reference orientation: w = 20.13
Full-model yields (all effects above):
  tilt -: A 1.6193, B 0.8084, X 1.5073
  tilt +: A 0.7994, B 1.5074, X 0.9776
  tilt ref: A 0.9824, B 0.9994, X 0.9839
Full-model asymmetries: A 0.3390, B -0.3018, X 0.2132
Full-model D: A 0.8345, B -0.6994, X 0.5383
Recovered fraction, full model: from a 0.8036, from D 0.8069
Largest knock-on energy, atom of mass 30 u: 17.5 eV
```
